# Why Grazing Electrons Dominate the Anomalous Skin Resistance: verification in Python

```python
"""Anomalous skin effect in a free-electron half-space, specular surface.

Result under test, for long mean free path l:
    Z = R - iX = 4/(3 sqrt3) * (mu0 omega/q_a) * exp(-i pi/3),
    q_a = (mu0 omega A)^(1/3),  A = 3 pi sigma0/(4 l).
Thus R scales as omega^(2/3) (l/sigma0)^(1/3): grazing electrons dominate.
Symbols: sigma0 dc conductivity, mu = v_z/v direction cosine, tau = l/v,
fields vary as exp(s t), with s = -i omega for an oscillating field.
SI units are used throughout unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expn
from scipy.integrate import quad

MU0 = const.mu_0


def band_integral(a, mu):
    """Integral of (1-x^2)/(1+a^2 x^2) for x from 0 to mu."""
    a = np.asarray(a, dtype=complex)
    small = np.abs(a) < 0.03
    b = np.where(small, 1.0, a)
    closed = ((1 + b**2) * np.arctan(b * mu) - b * mu) / b**3
    series = (mu - mu**3 / 3 - a**2 * (mu**3 / 3 - mu**5 / 5)
              + a**4 * (mu**5 / 5 - mu**7 / 7))
    return np.where(small, series, closed)


def conductivity(q, path, s, ratio, speed, low=0.0, high=1.0):
    """Transverse conductivity from electrons with low < |mu| < high."""
    w = 1 + s * path / speed
    a = q * path / w
    part = band_integral(a, high) - band_integral(a, low)
    return 1.5 * ratio * path / w * part


def impedance(s, path, ratio, speed, low=0.0, high=1.0):
    """Specular surface impedance; ratio is sigma0/l."""
    t = np.linspace(-25, 25, 4001)
    q = 1e6 * np.exp(t)
    sig = conductivity(q, path, s, ratio, speed, low, high)
    integrand = q / (q**2 + MU0 * s * sig)
    return MU0 * s * 2 / np.pi * np.sum(integrand) * (t[1] - t[0])


def real_space_impedance(lam, specular, cells=1000, depth=40.0):
    """Z q_a/(mu0 omega) from the field equation on a grid in z.

    Length unit 1/q_a, lam = q_a l, omega tau << 1. The current is summed
    along electron paths; a specular wall adds the reflected paths.
    """
    h = depth / cells

    def primitive(x):
        y = np.abs(x)
        return np.sign(x) * (2 / 3 - expn(2, y) + expn(4, y))

    m = np.arange(2 * cells + 1)
    kernel = lam / np.pi * (primitive((m + 0.5) * h / lam)
                            - primitive((m - 0.5) * h / lam))
    i = np.arange(cells)
    current = kernel[np.abs(i[:, None] - i[None, :])]
    if specular:
        current = current + kernel[i[:, None] + i[None, :] + 1]
    lap = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
           + np.diag(np.ones(cells - 1), -1))
    lap[0, 0] = lap[-1, -1] = -1
    source = np.zeros(cells, dtype=complex)
    source[0] = -1 / h            # surface slope E'(0) = -1
    field = np.linalg.solve(lap / h**2 + 1j * current, source)
    return -1j * (field[0] + h / 2)


# Model metal
density = 8e28
frequency = 1e9
omega = 2 * np.pi * frequency
k_f = (3 * np.pi**2 * density)**(1 / 3)
v_f = const.hbar * k_f / const.m_e
ratio = density * const.e**2 / (const.m_e * v_f)
ratio_fermi = const.e**2 * k_f**2 / (3 * np.pi**2 * const.hbar)
assert abs(ratio / ratio_fermi - 1) < 1e-10
q_a = (MU0 * omega * 0.75 * np.pi * ratio)**(1 / 3)
z_limit = 4 / (3 * np.sqrt(3)) * MU0 * omega / q_a * np.exp(-1j * np.pi / 3)

print(f"electron density: {density:.1e} m^-3")
print(f"frequency: {frequency/1e9:.1f} GHz")
print(f"Fermi wave number: {k_f/1e9:.3f} nm^-1")
print(f"Fermi speed: {v_f:.4e} m/s")
print(f"sigma0/l: {ratio:.4e} S/m^2")
print(f"1/q_a: {1e6/q_a:.4f} um")
print(f"omega/(q_a v): {omega/(q_a*v_f):.2e}")
print(f"anomalous-limit R: {z_limit.real*1e3:.4f} mOhm")
print(f"anomalous-limit X: {-z_limit.imag*1e3:.4f} mOhm")

# Conductivity: sum over past path time and direction against closed form
x, wx = np.polynomial.legendre.leggauss(400)
u, wu = 20 * (x + 1), 20 * wx
g, wg = np.polynomial.legendre.leggauss(80)
w_test, ql_test = 1 - 0.3j, 5.0
history = np.exp(-w_test * u)[None, :] * np.cos(ql_test * g[:, None] * u)
direct = 0.75 * np.sum(wg * (1 - g**2) * (history @ wu))
closed = conductivity(ql_test, 1.0, -0.3j, 1.0, 1.0)
assert abs(direct / closed - 1) < 1e-8
print(f"sigma(q)/sigma0 at ql=5, w=1: "
      f"{conductivity(5.0, 1.0, 0.0, 1.0, 1.0).real:.4f}")

# Which directions supply the conductivity at large ql
ql = 1000.0


def weight(y):
    """Conductivity weight in the stretched variable y = ql*mu."""
    return (1 - (y / ql)**2) / (1 + y**2)


total = quad(weight, 0, 20, limit=200)[0] + quad(weight, 20, ql, limit=200)[0]
for k in (1.0, 10.0):
    share = quad(weight, 0, k)[0] / total
    assert abs(share - 2 / np.pi * np.arctan(k)) < 2e-3
    print(f"share from |mu|<{k:.0f}/(ql), ql=1000: {share:.4f}")
limit_ratio = conductivity(ql, 1.0, 0.0, 1.0, 1.0).real * 4 * ql / (3 * np.pi)
assert abs(limit_ratio - 1) < 2e-3

# Impedance integral against the real-space field equation
lam = 20.0
z_fourier = impedance(-1j * omega, lam / q_a, ratio, np.inf)
z_fourier *= q_a / (MU0 * omega)
z_grid = real_space_impedance(lam, True)
print(f"q_a l=20 specular, integral: R={z_fourier.real:.4f}, "
      f"X={-z_fourier.imag:.4f} (mu0 omega/q_a)")
print(f"q_a l=20 specular, grid: R={z_grid.real:.4f}, "
      f"X={-z_grid.imag:.4f} (mu0 omega/q_a)")
assert abs(z_grid / z_fourier - 1) < 0.01   # grid discretization error

# Diffuse wall: R nearly independent of l at fixed sigma0/l
r_diffuse = [real_space_impedance(v, False).real for v in (20.0, 80.0)]
slope_diffuse = np.log(r_diffuse[1] / r_diffuse[0]) / np.log(4)
r_spec80 = real_space_impedance(80.0, True).real
print(f"diffuse R at q_a l=20, 80: {r_diffuse[0]:.4f}, "
      f"{r_diffuse[1]:.4f} (mu0 omega/q_a)")
print(f"specular R at q_a l=80, grid: {r_spec80:.4f} (mu0 omega/q_a)")
print(f"diffuse exponent of R in l: {slope_diffuse:.3f}")
assert abs(slope_diffuse) < 0.1             # local theory would give -0.5

# Local limit and anomalous limit of the full integral
short = 1e-9
r_short = impedance(-1j * omega, short, ratio, v_f).real
r_short_local = np.sqrt(MU0 * omega / (2 * ratio * short))
assert abs(r_short / r_short_local - 1) < 1e-3
long = 1e-2
z_long = impedance(-1j * omega, long, ratio, v_f)
assert abs(z_long / z_limit - 1) < 5e-3     # residual of order omega/(q_a v)
z_double = impedance(-2j * omega, long, ratio, v_f)
exp_omega = np.log2(z_double.real / z_long.real)
z_ratio = impedance(-1j * omega, long, 2 * ratio, v_f)
exp_ratio = np.log2(z_ratio.real / z_long.real)
z_path = impedance(-1j * omega, 2 * long, ratio, v_f)
exp_path = np.log2(z_path.real / z_long.real)
assert abs(exp_omega - 2 / 3) < 5e-3
assert abs(exp_ratio + 1 / 3) < 5e-3
assert abs(exp_path) < 5e-3
print(f"long-path test, l: {long*1e3:.0f} mm")
print(f"exponent of R in omega: {exp_omega:.4f}")
print(f"exponent of R in sigma0/l: {exp_ratio:.4f}")
print(f"exponent of R in l at fixed sigma0/l: {exp_path:.5f}")
print(f"X/R, long path: {-z_long.imag/z_long.real:.4f}")

# Phase from continuation of a growing field to an oscillating one
z_growing = impedance(omega, long, ratio, v_f)
assert abs(z_growing.imag) < 1e-10 * abs(z_growing)
continued = z_growing * np.exp(-1j * np.pi / 3)
assert abs(continued / z_long - 1) < 5e-3
print(f"Z for growing field, s=omega: {z_growing.real*1e3:.4f} mOhm")
print(f"|Z| for oscillating field: {abs(z_long)*1e3:.4f} mOhm")

# Pippard's self-consistent layer with a sharp angular cut
beta_cut = 1.5
layer = 1e-6
for _ in range(60):
    sigma_eff = beta_cut * ratio * layer
    layer = np.sqrt(2 / (MU0 * omega * sigma_eff))
layer_formula = (2 / (beta_cut * MU0 * omega * ratio))**(1 / 3)
assert abs(layer / layer_formula - 1) < 1e-10
r_pippard = 1 / (beta_cut * ratio * layer**2)
delta_match = 2 * z_long.real / (MU0 * omega)
beta_match = 2 / (MU0 * omega * ratio * delta_match**3)
beta_formula = 243 * np.sqrt(3) * np.pi / 128
assert abs(beta_match / beta_formula - 1) < 0.015  # cube of R residual
print(f"Pippard layer, beta=1.5: {layer*1e6:.4f} um")
print(f"Pippard R, beta=1.5: {r_pippard*1e3:.4f} mOhm")
print(f"Pippard R / anomalous-limit R: {r_pippard/z_limit.real:.4f}")
print(f"beta matched to full R: {beta_match:.3f}")
print(f"beta from closed formula: {beta_formula:.3f}")
print(f"layer with closed-formula beta: "
      f"{2*z_limit.real/(MU0*omega)*1e6:.4f} um")

# Mean-free-path series
full_r, local_r = [], []
for path in (4e-8, 4e-7, 4e-6, 4e-5):
    sigma0 = ratio * path
    skin = np.sqrt(2 / (MU0 * omega * sigma0))
    local_r.append(1 / (sigma0 * skin))
    full_r.append(impedance(-1j * omega, path, ratio, v_f).real)
    print(f"l={path*1e6:g} um: sigma0={sigma0:.3e} S/m, "
          f"delta_cl={skin*1e6:.4f} um")
    print(f"  R local={local_r[-1]*1e3:.4f}, full={full_r[-1]*1e3:.4f} mOhm;"
          f" full/limit={full_r[-1]/z_limit.real:.4f}")
assert local_r[2] / local_r[3] > 3
assert full_r[2] / full_r[3] < 1.3

# Switch off groups of electrons at the longest path of the series
path = 4e-5
cut = 10 / (q_a * path)
z_all = impedance(-1j * omega, path, ratio, v_f)
z_keep = impedance(-1j * omega, path, ratio, v_f, high=cut)
z_removed = impedance(-1j * omega, path, ratio, v_f, low=cut)
print(f"l=40 um: q_a l={q_a*path:.2f}, omega tau={omega*path/v_f:.4f}")
print(f"grazing band: |mu|<{cut:.4f}, angle {np.degrees(np.arcsin(cut)):.2f} deg")
print(f"band share of dc conductivity: {1.5*(cut-cut**3/3):.4f}")
print(f"|Z| all electrons: {abs(z_all)*1e3:.4f} mOhm")
print(f"|Z| grazing only / all: {abs(z_keep/z_all):.4f}")
print(f"|Z| grazing removed / all: {abs(z_removed/z_all):.4f}")
print(f"R grazing only / all: {z_keep.real/z_all.real:.4f}")
print(f"R grazing removed / all: {z_removed.real/z_all.real:.4f}")
assert abs(abs(z_keep / z_all) - 1) < 0.06
assert abs(z_removed / z_all) > 1.5

print("success")
```

Output:

```
electron density: 8.0e+28 m^-3
frequency: 1.0 GHz
Fermi wave number: 13.330 nm^-1
Fermi speed: 1.5432e+06 m/s
sigma0/l: 1.4608e+15 S/m^2
1/q_a: 0.3326 um
omega/(q_a v): 1.35e-03
anomalous-limit R: 1.0108 mOhm
anomalous-limit X: 1.7508 mOhm
sigma(q)/sigma0 at ql=5, w=1: 0.3685
share from |mu|<1/(ql), ql=1000: 0.5006
share from |mu|<10/(ql), ql=1000: 0.9377
q_a l=20 specular, integral: R=0.4164, X=0.6835 (mu0 omega/q_a)
q_a l=20 specular, grid: R=0.4163, X=0.6837 (mu0 omega/q_a)
diffuse R at q_a l=20, 80: 0.4910, 0.4512 (mu0 omega/q_a)
specular R at q_a l=80, grid: 0.3921 (mu0 omega/q_a)
diffuse exponent of R in l: -0.061
long-path test, l: 10 mm
exponent of R in omega: 0.6657
exponent of R in sigma0/l: -0.3330
exponent of R in l at fixed sigma0/l: -0.00004
X/R, long path: 1.7360
Z for growing field, s=omega: 2.0240 mOhm
|Z| for oscillating field: 2.0228 mOhm
Pippard layer, beta=1.5: 0.4871 um
Pippard R, beta=1.5: 1.9231 mOhm
Pippard R / anomalous-limit R: 1.9026
beta matched to full R: 10.365
beta from closed formula: 10.330
layer with closed-formula beta: 0.2560 um
l=0.04 um: sigma0=5.843e+07 S/m, delta_cl=2.0821 um
  R local=8.2196, full=8.2184 mOhm; full/limit=8.1304
l=0.4 um: sigma0=5.843e+08 S/m, delta_cl=0.6584 um
  R local=2.5993, full=2.5518 mOhm; full/limit=2.5245
l=4 um: sigma0=5.843e+09 S/m, delta_cl=0.2082 um
  R local=0.8220, full=1.1523 mOhm; full/limit=1.1400
l=40 um: sigma0=5.843e+10 S/m, delta_cl=0.0658 um
  R local=0.2599, full=1.0224 mOhm; full/limit=1.0114
l=40 um: q_a l=120.26, omega tau=0.1629
grazing band: |mu|<0.0832, angle 4.77 deg
band share of dc conductivity: 0.1244
|Z| all electrons: 2.0354 mOhm
|Z| grazing only / all: 1.0426
|Z| grazing removed / all: 1.9093
R grazing only / all: 1.0747
R grazing removed / all: 1.6140
success
```
